# Chirp of an electroabsorption modulator near a weak Lorentzian exciton line

In an optical link with an electroabsorption modulator, the designer must decide how far below the exciton line of the modulator the laser photon energy is to lie. This detuning fixes the absorption left in the open state, the change of absorption per volt, and the frequency shift that accompanies each change of power. The last of these is described by the chirp parameter. For a line that the field merely displaces, it passes through zero at a detuning set by the linewidth alone.

Let the optical field vary as $\exp(-i\omega t)$ and write the complex refractive index as $n+ik$, so that positive $k$ means absorption. Near one exciton line of energy $E_0$, a photon of energy $E$ sees the susceptibility

$$
\chi(E)=\frac{P\,\Gamma}{E_0-E-i\Gamma}=\frac{P}{d-i}=P\,\frac{d+i}{1+d^2},\qquad d=\frac{E_0-E}{\Gamma}.
$$

Here $\Gamma$ is the half-width at half-maximum (HWHM) of the absorption, $P$ is the peak of $\mathrm{Im}\,\chi$, and $d$ is the detuning in half-widths, positive when the photon lies below the line. The last form follows on multiplying numerator and denominator by $d+i$. All other transitions are put into a real background index $n_b$ that does not respond to the drive. The line is weak when $P\ll n_b^2$, and the square root may then be expanded:

$$
n+ik=\sqrt{n_b^2+\chi}\simeq n_b+\frac{\chi}{2n_b},
$$

$$
n-n_b=\frac{P}{2n_b}\,\frac{d}{1+d^2},\qquad k=\frac{P}{2n_b}\,\frac{1}{1+d^2}.
$$

In a waveguide only a fraction $C$ of the mode, the confinement factor, overlaps the wells. To first order this multiplies both expressions by the same real number and drops out of their ratio.

The chirp parameter is the ratio of the changes caused by the drive, $\alpha=\Delta n/\Delta k$. Its meaning and sign follow from the field leaving a device of length $L$, which is proportional to

$$
\exp\!\left[-i\omega t+\frac{i\omega L}{c}(n+ik)\right].
$$

Suppose that $n$ and $k$ follow the drive without delay, which requires a drive slow compared with both the dephasing rate $\Gamma/\hbar$ and the inverse transit time. The phase is $-\theta$ with $\theta=\omega t-\omega Ln/c$, so the instantaneous frequency $d\theta/dt$ differs from $\omega$ by $\delta\omega=-(\omega L/c)\,dn/dt$. The output power $I$ is proportional to $\exp(-2\omega Lk/c)$, hence $d\ln I/dt=-2(\omega L/c)\,dk/dt$. Since $dn=\alpha\,dk$ for small changes,

$$
\delta\omega=\frac{\alpha}{2}\,\frac{d\ln I}{dt}.
$$

With positive $\alpha$ the frequency is raised while the power rises and lowered while it falls. With $\alpha=0$ the power changes without a frequency shift, to first order in the drive.

Now let the field lower $E_0$ by $s\Gamma$ with $s\ll1$, leaving $P$ and $\Gamma$ unchanged. The detuning goes from $d$ to $d-s$. Because the derivative of $1/(d-i)$ is $-1/(d-i)^2$, the two minus signs cancel and

$$
\Delta\chi=\frac{Ps}{(d-i)^2}=Ps\,\frac{(d+i)^2}{(1+d^2)^2}=Ps\,\frac{(d^2-1)+2id}{(1+d^2)^2}.
$$

The real part gives $2n_b\Delta n$ and the imaginary part $2n_b\Delta k$. Their ratio is

$$
\boxed{\;\alpha=\frac{d^2-1}{2d}\;}
$$

The line strength, the background index and the size and sign of the shift have all cancelled. The chirp vanishes at $d=1$, one HWHM below resonance, and equally at $d=-1$, one HWHM above it. The lower point is the one at which a red shift increases the absorption; at the upper point the line moves away from the photon and the absorption falls.

The zero has a simple cause. Displacing a rigid line by a small amount changes the index at a fixed photon energy in proportion to the slope of the dispersion curve $d/(1+d^2)$. That slope is $(1-d^2)/(1+d^2)^2$, so the index is stationary at the maximum and minimum of the curve, $d=\pm1$, while the absorption there is on the flank of its peak and still changes. Far below resonance $\alpha\to d/2$: the absorption change dies away as $1/d^3$ and the index change as $1/d^2$. At resonance it is $\Delta k$ that vanishes to first order, and $\alpha$ diverges. This marks pure phase modulation. The frequency shift itself stays finite, although for a given small movement of the line it is largest here.

Two other detunings matter to the device. The absolute change of absorption per unit shift is proportional to $2d/(1+d^2)^2$. The derivative of this function has the sign of $(1+d^2)-4d^2=1-3d^2$, so the maximum lies at $d=1/\sqrt3$, where $\alpha=-1/\sqrt3$. The relative change is

$$
\frac{\Delta k}{k}=\frac{2d}{1+d^2}\,s ,
$$

which is proportional to the dispersion curve itself and therefore has its maximum at $d=1$. The extinction in decibels is the exciton's insertion loss in decibels times $\Delta k/k$. If the length may be chosen freely, the shift $s$ is given and the exciton is the main source of loss, the zero-chirp detuning thus also gives the largest small-signal extinction for a prescribed insertion loss. If instead the length is fixed, $d=1/\sqrt3$ gives more extinction, with negative chirp and higher loss.

A drive of finite size needs no expansion in $s$. With $d'=d-s$,

$$
\frac{1}{d'-i}-\frac{1}{d-i}=\frac{d-d'}{(d'-i)(d-i)}=s\,\frac{(dd'-1)+i(d+d')}{(1+d'^2)(1+d^2)},
$$

and the ratio of the total changes is

$$
\alpha_{\rm swing}=\frac{dd'-1}{d+d'} .
$$

It vanishes when $dd'=1$: the geometric mean of the starting and final detunings must be one half-width. The dispersion curve has equal values at $d$ and $1/d$, so the index rises and returns during such a swing. The net phase change is zero, although the instantaneous frequency shift is not.

For numbers, take the regime of InP-based quantum-well modulators near 1550 nm at room temperature, with rough, typical inputs: $\Gamma=6$ meV, peak absorption $10^4\ \mathrm{cm^{-1}}$ in the wells, $C=0.05$, $L=50$ µm and $n_b=3.4$. The photon energy is 0.7999 eV. Placing the biased line one half-width higher puts it at 0.8059 eV, or 1538.5 nm. At the peak of the line the modal loss would be

$$
\frac{10}{\ln10}\times0.05\times10^4\ \mathrm{cm^{-1}}\times 5\times10^{-3}\ \mathrm{cm}=10.9\ \mathrm{dB}.
$$

At $d=1$ half of this remains, 5.4 dB. This and the following losses are those of the exciton alone; the broadened continuum treated below would add roughly 0.6 to 1.4 dB at $d=1$ and 0.3 to 0.8 dB at $d=3$. With length and peak absorption held fixed, $d=2$ leaves 2.2 dB with $\alpha=0.75$, and $d=3$ leaves 1.1 dB with $\alpha=1.33$. At $d=0.5$ the loss is 8.7 dB and $\alpha=-0.75$. For a rigid Lorentzian line (the field-induced changes treated below can break this rule), coming from larger detunings a lower chirp is therefore paid for in loss; closer to the line than $d=1$, both the loss and the magnitude of the chirp grow.

The shift itself can be estimated for a well 8 nm wide with impenetrable walls. I take masses of 0.045 for the electron and 0.40 for the hole across the well, a reduced in-plane mass of $\mu=0.035$, all in units of the free-electron mass, and a relative permittivity of 13. The electron and hole levels in the field are found by diagonalization in the twelve lowest sine functions of the well. The relative motion in the plane is described by $\phi\propto\exp(-r/\lambda)$, with $\lambda$ chosen to minimize the energy in the screened Coulomb attraction averaged over the two charge distributions across the well. A bias of 80 kV/cm lowers the line by 3.15 meV from its zero-field position, and a drive to 90 kV/cm lowers it by a further 0.81 meV, so $s=0.135$. The impenetrable walls make these shifts low: with electron barriers of 0.33 to 0.12 eV and hole barriers of 0.30 to 0.15 eV, the same model gives shifts roughly two to four times as large, and the extinction and swing chirp calculated below for a rigid line grow at least in proportion. With the impenetrable-wall value, and starting at $d=1$, the swing ends at $d'=0.865$ and has

$$
\alpha_{\rm swing}=\frac{0.865-1}{1.865}=-0.072 .
$$

If the line stays rigid, the absorption rises from 0.500 to 0.572 of its peak, an extinction of $0.072\times10.9=0.78$ dB. The loss of line strength treated below would by itself reduce this to about 0.63 dB and take the swing chirp to about $-0.29$. To have no net phase change, the rigid-line swing should start at $d=1.07$, the positive root of $d(d-0.135)=1$.

The same field that moves the line also alters it. Let the strength $P\Gamma$ change by the factor $1+bs$ and the half-width by $1+gs$. Then

$$
\frac{\chi}{P}=\frac{1+bs}{d-s-i(1+gs)},\qquad
\frac{1}{P}\frac{d\chi}{ds}\bigg|_{s=0}=\frac{1+ig}{(d-i)^2}+\frac{b}{d-i}.
$$

At $d=1$ we have $1/(1-i)^2=i/2$ and $1/(1-i)=(1+i)/2$, so the response is $\tfrac12[(b-g)+i(1+b)]$ and

$$
\alpha(1)=\frac{b-g}{1+b}.
$$

The field pulls electron and hole apart, so $b$ is negative. The strength is proportional to the squared overlap of the two states across the well, divided by $\lambda^2$. In the well calculation the squared overlap falls from 0.925 at bias to 0.907 at the driven field, and $\lambda$ grows slightly, from 13.92 to 13.96 nm. Differences over $\pm5$ kV/cm about the bias give $b=-0.18$, hence $\alpha(1)=-0.18/0.82=-0.22$ from strength loss alone.

Broadening arises because wells of unequal width shift unequally. For an assumed half-width of 0.1 nm in the spread of well widths, treated as a Lorentzian contribution that adds to $\Gamma$, the calculation gives $g=0.045$ and $\alpha(1)=-0.045$ from this cause alone.

The continuum of unbound pairs begins at the binding energy above the line, and its edge moves too. Give it a constant height $K$ in $\mathrm{Im}\,\chi$, and let $E_g$ be its edge:

$$
\chi_c=\frac{K}{\pi}\int_{E_g}\frac{dE'}{E'-E-i\Gamma}.
$$

Lowering the edge by $s\Gamma$ extends the integral by a strip of that width and adds

$$
\Delta\chi_c=Ps\,\frac{q}{d+\beta-i},\qquad q=\frac{K}{\pi P},
$$

where $\beta$ is the binding energy divided by $\Gamma$. To find $q$, compare absorption strengths per unit area. The exciton line has area $\pi P\Gamma$, proportional to $|\phi(0)|^2=2/(\pi\lambda^2)$. The continuum height is proportional to the pair density of states per spin, $\mu/(2\pi\hbar^2)$, times a Coulomb enhancement $S$. Dividing the second by the first and multiplying by $\Gamma$,

$$
q=S\,\frac{\Gamma\mu\lambda^2}{4\hbar^2}.
$$

The computed binding energy is 7.6 meV, so $\beta=1.27$. With $S=2$, the value at the edge of an ideal two-dimensional continuum and here an upper estimate, $q=0.27$. For the attraction softened by the well width the enhancement near the edge is about 1.4, between the two values used here. A converged in-plane function gives $q\approx0.32$ for $S=2$, a binding energy of 7.7 meV and $b\approx-0.19$, and would raise the combined $\alpha(1)$ found below by up to about 0.04. At $d=1$ the continuum then adds $q/(2.27-i)=0.099+0.043i$ to the exciton's $0.5i$, and by itself would make $\alpha(1)=0.099/0.543=+0.18$.

With all three effects present the response at $d=1$ is

$$
\tfrac12(-0.181-0.045)+\tfrac{i}{2}(1-0.181)+0.099+0.043i=-0.014+0.453i ,
$$

so that $\alpha(1)\approx-0.03$, and the zero moves to $d=1.03$, or 6.2 meV below the line. This near agreement with the rigid-line result is a cancellation between terms of about 0.2, not a sign that each is small. Without Coulomb enhancement, $S=1$ halves the continuum term and the same sum gives $\alpha(1)\approx-0.15$. The continuum also loses strength as the overlap falls. If its height follows the squared overlap up to 0.1 eV above the line, $\alpha(1)$ becomes about $-0.20$ for $S=2$ and $-0.24$ for $S=1$, and the zero moves to $d\approx1.25$ to $1.3$. This overstates the loss, because part of the missing overlap reappears within the same range in the transition to the second hole level. Counting that transition gives $\alpha(1)$ of about $-0.13$ for $S=2$ and $-0.18$ for $S=1$, with the zero at about 1.13 to 1.2. The figures in the rest of this paragraph leave it out again. Halving or doubling the assumed energy range moves the zero by up to 0.15. With the finite barriers mentioned earlier the zero lies at about 1.35 to 1.6, except that for the shallowest electron barrier the answer depends on barrier thickness: there is a zero in this range with barriers 6 nm thick, but none up to $d=4$ with 10 nm. For that barrier the electron lies only about 0.045 eV below the top at the driven field, where the tunnelling estimate given later yields a half-width of several meV that these figures leave out, so they lie outside the range of the model. Where the zero exists in these finite-barrier cases, the index change vanishes again further out, roughly between $d=2.3$ and $3.5$. For a real well, one half-width is therefore a starting point for the search, not a prediction of the zero.

The line shape matters at a similar level. Let a Gaussian absorption be $\exp(-\zeta^2)$, with $\zeta$ measured downward from the line centre. Adding the dispersion of its narrow components gives an index proportional to

$$
F(\zeta)=\frac1\pi\,\mathcal P\!\!\int_{-\infty}^{\infty}\frac{e^{-t^2}}{\zeta-t}\,dt .
$$

Substituting $u=\zeta-t$, differentiating under the integral and returning to $t$ brings down a factor $-2t=2(\zeta-t)-2\zeta$, so that $F'=2/\sqrt\pi-2\zeta F$. The index is stationary where $\zeta F=1/\sqrt\pi$. Solved numerically, this lies at 1.11 times the half-width $\zeta=\sqrt{\ln2}$, and at one half-width the chirp is $-0.145$ instead of zero. Room-temperature lines, broadened by both phonons and disorder, may be expected to lie between the two shapes.

Two approximations made at the outset cost less. Keeping the square root, write $D=d-i$ and $h=P/n_b^2=2k_{\rm peak}/n_b$. The index $n_b\sqrt{1+h/D}$ then responds to the shift as

$$
\frac{n_bh}{2D^2}\left(1+\frac hD\right)^{-1/2}\simeq\frac{n_bh}{2D^2}\left(1-\frac{h}{2D}\right)\simeq\frac{n_bh}{2\,(D+h/4)^2},
$$

which is the earlier response with $d$ replaced by $d+h/4$. The lower zero is therefore at $d\simeq1-k_{\rm peak}/(2n_b)$. The assumed peak absorption corresponds to $k_{\rm peak}=10^6\ \mathrm{m^{-1}}\times1.55\times10^{-6}\ \mathrm m/(4\pi)=0.123$, which gives $d=0.982$ for a uniform medium of well material. The full oscillator denominator $E_0^2-E^2-2i\Gamma E$ gives a stationary index, below the line, at $E_0^2-E^2=2\Gamma E$. Hence $E=\sqrt{E_0^2+\Gamma^2}-\Gamma\simeq E_0-\Gamma+\Gamma^2/(2E_0)$ and $d\simeq1-\Gamma/(2E_0)=0.996$.

Set beside real modulators, the linewidth, well width and fields of this example are ordinary, but its extinction of less than 1 dB is far below the several decibels needed for on-off signalling. Larger drives shift the line by a half-width or more, where $\alpha_{\rm swing}$ replaces the small-signal formula and constant $b$ and $g$ no longer suffice. Operation several half-widths below the line would limit the loss, but there the real absorption tail falls faster than a Lorentzian, so the losses quoted above for $d=2$ and $3$ are less trustworthy than the one at $d=1$. The chirp values there are even more sensitive to the line shape: a Gaussian line of the same half-width would give about 1.5 at $d=2$ and 13 at $d=3$. The field-induced changes of line strength and continuum act the other way: with impenetrable walls and the 0.1 eV range they lower the Lorentzian values to about 0.35 and 0.5, and for $S=2$ to about 0.2 and 0.05 if the range is doubled; with the finite barriers and $S=2$ the value at $d=2$ is about 0.2 or less and that at $d=3$ is near zero or negative. Temperature also matters. If heating lowers the line by a rough 0.4 meV/K at fixed laser wavelength, then, since $d\alpha/dd=(1+1/d^2)/2=1$ at the zero, the chirp of the rigid line drifts by $-0.4/6=-0.067$ per kelvin, and a change of three kelvin moves it by 0.2, about as much as the strength loss or the continuum motion alone. With the corrections above, the slope at the displaced zero, and with it the drift, can be about a third smaller with impenetrable walls, and falls to roughly 0.3 to 0.55 of the rigid-line value with the finite barriers.

High-field limits are less pressing here, provided the electron is well below the top of its barrier. The driven field is 0.23 of a rough breakdown field of 400 kV/cm. For tunnelling, take an electron 0.2 eV below the top of a barrier 10 nm wide, at the face where it strikes; the driven field lowers the top steadily by 0.09 eV across the barrier. The electron strikes it at the rate $\pi\hbar/(2mw^2)$ for electron mass $m$ and well width $w$. Multiplying by the semiclassical penetration factor without its prefactor gives the escape rate, and $\hbar/2$ times this rate is a half-width of about 4 µeV, negligible beside 6 meV. The result depends steeply on the depth: the same estimate gives 0.15 meV for an electron 0.1 eV below the top and about 3 meV at 0.05 eV. Without the prefactor these widths can be wrong by a factor of two or three, but they show that in shallow wells tunnelling can broaden the line appreciably. Impenetrable walls, parabolic masses and a single variational radius make the well results estimates. Carrier screening and the remaining subbands are left out, and could also move the zero.
